**Counting lead self-energies and selecting the retarded one**

For a lead with M orbitals per layer, layer block H0 and invertible hopping T, the surface equation (z − H0 − T g T†) g = 1 generically has binomial(2M, M) solutions g. The one built from all modes decaying at z = E + iη is the retarded one, and Σ = T g T† is its self-energy. The program asserts the counts 2, 6, 20 and 70 for random leads with M = 1 to 4, and 2^M when T = T† or when the channels are uncoupled. Groebner bases at real energy give 6, 4 and 2 solutions for the two-orbital example, its symmetric version and a rank-one hopping. The program also asserts that the number of negative eigenvalues of i(g − g†) equals the number of growing modes chosen. The decaying choice agrees with the direct solution of a 4000-layer chain to about 2 × 10⁻¹⁵ per eV, and with a time integral at η = 0.2 eV to about 4 × 10⁻⁷ per eV. Further assertions cover the decay rate η/(dE/dk) of the open mode, the advanced solution at η = 0, and the growth of the missing solutions as T becomes symmetric.

## Program and output

```python
"""
Result under test: the surface equation (z - H0 - T g T^+) g = 1 of a lead with
M orbitals per layer generically has binomial(2M, M) solutions g, and the one
built from all modes decaying at z = E + i*eta is the retarded one.
H0: Hermitian layer block; T: hopping from layer n to n+1 (row n, column n+1);
T^+: adjoint of T; X = g T^+ carries amplitudes from one layer to the next;
lam: mode factors, roots of det[lam^2 T + lam (H0 - z) + T^+] = 0;
A = i (g - g^+): spectral matrix. Energies in eV, lengths in angstrom.
"""
from itertools import combinations, product
from math import comb
import numpy as np
import scipy.linalg as la
import scipy.sparse as sps
import scipy.sparse.linalg as spla
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.optimize import brentq


def lead_modes(z, H0, T):
    """All 2M mode factors and unit mode vectors, sorted by modulus."""
    M = len(H0)
    one, zero = np.eye(M), np.zeros((M, M))
    left = np.block([[zero, one], [-T.conj().T, z * one - H0]])
    right = np.block([[one, zero], [zero, T]])
    lam, vec = la.eig(left, right)
    order = np.argsort(abs(lam))
    vec = vec[:M, order]
    return lam[order], vec / np.linalg.norm(vec, axis=0)


def build_X(lam, vec, chosen):
    chosen = list(chosen)
    U = vec[:, chosen]
    return U @ np.diag(lam[chosen]) @ np.linalg.inv(U)


def all_solutions(z, H0, T):
    """Every choice of M modes with independent vectors, checked in the equation."""
    M = len(H0)
    lam, vec = lead_modes(z, H0, T)
    found = []
    for chosen in combinations(range(2 * M), M):
        if np.linalg.svd(vec[:, list(chosen)], compute_uv=False)[-1] < 1e-9:
            continue
        X = build_X(lam, vec, chosen)
        residual = T @ X @ X + (H0 - z * np.eye(M)) @ X + T.conj().T
        assert np.linalg.norm(residual) < 1e-8 * (1 + np.linalg.norm(X) ** 2)
        assert all(np.linalg.norm(X - other) > 1e-6 for _, other in found)
        found.append((chosen, X))
    return lam, found


def surface_g(X, T):
    return X @ np.linalg.inv(T.conj().T)


def exact_count(E, H0, T):
    """Solutions of the g equation, with multiplicity, from a Groebner basis."""
    def rational(mat):
        return sp.Matrix(2, 2, [sp.Rational(str(float(x))) for x in mat.ravel()])
    unknowns = sp.symbols("g0:4")
    g, Hr, Tr = sp.Matrix(2, 2, unknowns), rational(H0), rational(T)
    energy = sp.Rational(str(E))
    equations = (energy * sp.eye(2) - Hr - Tr * g * Tr.T) * g - sp.eye(2)
    basis = sp.groebner([sp.expand(e) for e in equations], *unknowns,
                        order="grevlex")
    assert basis.is_zero_dimensional
    leading = [sp.Poly(e, *unknowns).monoms(order="grevlex")[0]
               for e in basis.exprs]
    return sum(not any(all(m >= d for m, d in zip(mono, lead))
                       for lead in leading)
               for mono in product(range(8), repeat=4))


# Model lead
H0 = np.array([[0.0, 0.3], [0.3, 1.0]])
T = np.array([[-1.0, 0.4], [-0.2, 0.5]])
E, eta, spacing = -1.0, 0.01, 3.0
z = E + 1j * eta
print(f"H0 (eV): {H0.tolist()}")
print(f"T (eV): {T.tolist()}")
print(f"E = {E:.2f} eV, eta = {eta:.3f} eV, layer spacing = {spacing:.1f} angstrom")

# Counting for random leads, and for two special families
rng = np.random.default_rng(7)
z_random = 0.3 + 0.1j
for M in (1, 2, 3, 4):
    R = rng.normal(size=(M, M)) + 1j * rng.normal(size=(M, M))
    H_rand = (R + R.conj().T) / 2
    T_rand = rng.normal(size=(M, M)) + 1j * rng.normal(size=(M, M))
    T_mirror = (T_rand + T_rand.conj().T) / 2
    lam_r, sols_r = all_solutions(z_random, H_rand, T_rand)
    n_mirror = len(all_solutions(z_random, H_rand, T_mirror)[1])
    n_uncoupled = len(all_solutions(z_random, np.diag(np.diag(H_rand)),
                                    np.diag(np.diag(T_rand)))[1])
    assert len(sols_r) == comb(2 * M, M)
    assert n_mirror == 2 ** M and n_uncoupled == 2 ** M
    print(f"M = {M}: solutions generic {len(sols_r)}, T = T^+ {n_mirror}, "
          f"uncoupled {n_uncoupled}")
    # negative spectral eigenvalues count the growing modes chosen
    for chosen, X in sols_r:
        g = surface_g(X, T_rand)
        spectral = np.linalg.eigvalsh(1j * (g - g.conj().T))
        assert np.sum(spectral < 0) == np.sum(abs(lam_r[list(chosen)]) > 1)
    # half of all modes decay anywhere in the upper half-plane
    for _ in range(30):
        z_try = rng.uniform(-4, 4) + 1j * rng.uniform(0.05, 3)
        assert np.sum(abs(lead_modes(z_try, H_rand, T_rand)[0]) < 1) == M

# Independent exact counts at real energy
T_sym = np.array([[-1.0, 0.1], [0.1, 0.5]])
T_rank1 = np.array([[0.0, 0.0], [-1.0, 0.0]])
counts = [exact_count(E, H0, t) for t in (T, T_sym, T_rank1)]
assert counts == [6, 4, 2]
print(f"Groebner counts, M = 2: example {counts[0]}, T = T^+ {counts[1]}, "
      f"rank-one T {counts[2]}")

# Missing solutions run to infinity as the asymmetry of T vanishes
twist = np.array([[0.0, 1.0], [-1.0, 0.0]])
largest = []
for eps in (1e-3, 1e-4):
    sols = all_solutions(z, H0, T_sym + eps * twist)[1]
    assert len(sols) == 6
    norms = np.sort([np.linalg.norm(X) for _, X in sols])
    largest.append(norms[-2:])
    print(f"asymmetry {eps:.0e} eV: norms of X, two largest "
          f"{norms[-2]:.4g}, {norms[-1]:.4g}; third {norms[-3]:.4g}")
assert np.allclose(largest[1] / largest[0], 10, atol=0.2)

# The six solutions of the example
lam, solutions = all_solutions(z, H0, T)
assert len(solutions) == 6 and np.sum(abs(lam) < 1) == 2
for j, value in enumerate(lam):
    print(f"mode {j + 1}: lambda = {value.real:.5f} {value.imag:+.5f} i, "
          f"modulus {abs(value):.5f}")
g_of = {}
for chosen, X in solutions:
    g = surface_g(X, T)
    g_of[chosen] = g
    defect = np.linalg.norm((z * np.eye(2) - H0 - T @ g @ T.T) @ g - np.eye(2))
    assert defect < 1e-9
    spectral = np.linalg.eigvalsh(1j * (g - g.conj().T))
    growing = int(np.sum(abs(lam[list(chosen)]) > 1))
    assert np.sum(spectral < 0) == growing
    dos = -np.trace(g).imag / np.pi
    print(f"modes {chosen[0] + 1},{chosen[1] + 1}: growing {growing}, "
          f"DOS {dos:.5f} /eV, eig A {spectral[0]:.5f}, {spectral[1]:.5f} /eV")
g_ret = g_of[(0, 1)]
X_ret = g_ret @ T.T

# Direct solution of a long finite chain
layers = 4000
chain = (sps.kron(sps.eye(layers), z * np.eye(2) - H0)
         - sps.kron(sps.eye(layers, k=1), T)
         - sps.kron(sps.eye(layers, k=-1), T.T)).tocsc()
source = np.zeros((2 * layers, 2), complex)
source[:2] = np.eye(2)
column = spla.splu(chain).solve(source)
chain_error = np.max(abs(column[:2] - g_ret))
assert chain_error < 1e-9
assert np.allclose(column[100:102], np.linalg.matrix_power(X_ret, 50) @ g_ret,
                   atol=1e-9)
nearest_wrong = min(np.max(abs(column[:2] - g)) for s, g in g_of.items()
                    if s != (0, 1))
assert nearest_wrong > 1e-2
print(f"chain of {layers} layers: largest deviation from modes 1,2 "
      f"{chain_error:.1e} /eV")
print(f"chain: deviation from the nearest other solution {nearest_wrong:.4f} /eV")

# Retarded definition: integral over positive times only (hbar = 1)
eta_time, short = 0.2, 200
H_chain = (np.kron(np.eye(short), H0) + np.kron(np.eye(short, k=1), T)
           + np.kron(np.eye(short, k=-1), T.T))
levels, states = np.linalg.eigh(H_chain)
times = np.linspace(0, 120, 2401)
phase = np.exp(1j * (E + 1j * eta_time - levels[None, :]) * times[:, None])
weights = simpson(phase, x=times, axis=0)
g_time = -1j * (states[:2] * weights) @ states[:2].T
lam_t, vec_t = lead_modes(E + 1j * eta_time, H0, T)
time_error = np.max(abs(g_time - surface_g(build_X(lam_t, vec_t, (0, 1)), T)))
assert time_error < 1e-5
print(f"time integral at eta = {eta_time:.1f} eV: deviation {time_error:.1e} /eV")

# Decay of the open mode and its group velocity
def lower_band(k):
    return np.linalg.eigvalsh(H0 + T * np.exp(1j * k) + T.T * np.exp(-1j * k))[0]


k_open = brentq(lambda k: lower_band(k) - E, 0.1, 1.5, xtol=1e-13)
slope = (lower_band(k_open + 1e-4) - lower_band(k_open - 1e-4)) / 2e-4
assert slope > 0 and abs(np.angle(lam[1]) - k_open) < 1e-3
assert abs(-np.log(abs(lam[1])) * slope / eta - 1) < 1e-3
print(f"open mode: phase per layer {k_open:.5f} rad, dE/dk = {slope:.5f} eV")
print(f"hbar times group velocity = {slope * spacing:.4f} eV angstrom")
print(f"-ln|lambda| = {-np.log(abs(lam[1])):.6f}, eta/(dE/dk) = {eta / slope:.6f}")
print(f"amplitude decay length: open {-spacing / np.log(abs(lam[1])):.1f} angstrom, "
      f"evanescent {-spacing / np.log(abs(lam[0])):.3f} angstrom")

# Limit eta = 0: velocity must replace modulus
lam0, vec0 = lead_modes(E, H0, T)
assert np.sum(abs(abs(lam0) - 1) < 1e-8) == 2
outgoing = int(np.argmin(abs(lam0 - np.exp(1j * k_open))))
incoming = int(np.argmin(abs(lam0 - np.exp(-1j * k_open))))
g_out = surface_g(build_X(lam0, vec0, (0, outgoing)), T)
g_in = surface_g(build_X(lam0, vec0, (0, incoming)), T)
assert np.allclose(g_in, g_out.conj().T, atol=1e-9)
errors = []
for small in (1e-3, 1e-4):
    lam_s, vec_s = lead_modes(E + 1j * small, H0, T)
    errors.append(np.max(abs(surface_g(build_X(lam_s, vec_s, (0, 1)), T) - g_out)))
assert abs(errors[0] / errors[1] - 10) < 0.2
dos_out = -np.trace(g_out).imag / np.pi
dos_ret = -np.trace(g_ret).imag / np.pi
print(f"surface DOS: eta = 0 {dos_out:.5f} /eV, eta = {eta:.2f} eV {dos_ret:.5f} /eV, "
      f"change {100 * (dos_ret / dos_out - 1):.2f} %")
sigma0 = T @ g_out @ T.T
gamma = np.linalg.eigvalsh(1j * (sigma0 - sigma0.conj().T))
assert abs(gamma[0]) < 1e-9 and gamma[1] > 0.01
print(f"eta = 0 broadening: one nonzero eigenvalue {gamma[1]:.5f} eV, "
      f"other below 1e-9 eV")

sigma = T @ g_ret @ T.T
for i, j in ((0, 0), (0, 1), (1, 1)):
    print(f"retarded Sigma_{i + 1}{j + 1} = {sigma[i, j].real:.5f} "
          f"{sigma[i, j].imag:+.5f} i eV")
hartree = physical_constants["Hartree energy in eV"][0]
print(f"retarded Sigma_11 = {sigma[0, 0].real / hartree:.6f} "
      f"{sigma[0, 0].imag / hartree:+.6f} i hartree")
print("all assertions hold")
```

It prints:

```
H0 (eV): [[0.0, 0.3], [0.3, 1.0]]
T (eV): [[-1.0, 0.4], [-0.2, 0.5]]
E = -1.00 eV, eta = 0.010 eV, layer spacing = 3.0 angstrom
M = 1: solutions generic 2, T = T^+ 2, uncoupled 2
M = 2: solutions generic 6, T = T^+ 4, uncoupled 4
M = 3: solutions generic 20, T = T^+ 8, uncoupled 8
M = 4: solutions generic 70, T = T^+ 16, uncoupled 16
Groebner counts, M = 2: example 6, T = T^+ 4, rank-one T 2
asymmetry 1e-03 eV: norms of X, two largest 1266, 2499; third 3.907
asymmetry 1e-04 eV: norms of X, two largest 1.266e+04, 2.499e+04; third 3.907
mode 1: lambda = -0.23275 -0.00134 i, modulus 0.23275
mode 2: lambda = 0.40484 +0.90749 i, modulus 0.99370
mode 3: lambda = 0.41000 -0.91904 i, modulus 1.00634
mode 4: lambda = -4.29638 +0.02480 i, modulus 4.29645
modes 1,2: growing 0, DOS 0.29106 /eV, eig A 0.00664, 1.82213 /eV
modes 1,3: growing 1, DOS -0.29257 /eV, eig A -1.84494, 0.00664 /eV
modes 1,4: growing 1, DOS 0.00758 /eV, eig A -8.88300, 8.93062 /eV
modes 2,3: growing 1, DOS 0.00758 /eV, eig A -8.88300, 8.93062 /eV
modes 2,4: growing 1, DOS 0.77044 /eV, eig A -0.04072, 4.88155 /eV
modes 3,4: growing 2, DOS -0.81775 /eV, eig A -5.09859, -0.03948 /eV
chain of 4000 layers: largest deviation from modes 1,2 2.3e-15 /eV
chain: deviation from the nearest other solution 1.8330 /eV
time integral at eta = 0.2 eV: deviation 3.6e-07 /eV
open mode: phase per layer 1.15117 rad, dE/dk = 1.58123 eV
hbar times group velocity = 4.7437 eV angstrom
-ln|lambda| = 0.006324, eta/(dE/dk) = 0.006324
amplitude decay length: open 474.4 angstrom, evanescent 2.058 angstrom
surface DOS: eta = 0 0.29181 /eV, eta = 0.01 eV 0.29106 /eV, change -0.26 %
eta = 0 broadening: one nonzero eigenvalue 1.87541 eV, other below 1e-9 eV
retarded Sigma_11 = -0.59338 -0.89976 i eV
retarded Sigma_12 = -0.25224 -0.17444 i eV
retarded Sigma_22 = -0.17396 -0.03441 i eV
retarded Sigma_11 = -0.021806 -0.033066 i hartree
all assertions hold
```
